# Four equivalent bond orbitals from the a1 and t2 levels of silane

## Problem

A tetrahedral molecule ML\(_4\) has one bonding orbital \(a\) of species \(a_1\), with energy \(E_a\), and three bonding orbitals \(t_x,t_y,t_z\) of species \(t_2\), with common energy \(E_t\). Each of them extends over the whole molecule, while the chemical formula shows four separate bonds.

1. Combine the four orbitals into four equivalent orthonormal orbitals \(\chi_1,\dots,\chi_4\), one for each bond.
2. Find the coupling \(\beta=\langle\chi_i|F|\chi_j\rangle\), \(i\neq j\), in terms of \(E_a\) and \(E_t\).
3. Evaluate it for silane, SiH\(_4\), a precursor for silicon deposition, and judge how far the number can be trusted.

Here \(F\) is the effective one-electron operator whose eigenfunctions are \(a\) and the \(t_k\). It has the full symmetry of the tetrahedron. All orbitals are real and orthonormal, and \(t_x,t_y,t_z\) transform like the coordinates \(x,y,z\). The central atom is at the origin, and the ligands lie along the vectors

\[
\begin{aligned}
\mathbf s_1&=(1,1,1), & \mathbf s_2&=(1,-1,-1),\\
\mathbf s_3&=(-1,1,-1), & \mathbf s_4&=(-1,-1,1),
\end{aligned}
\]

each of length \(\sqrt3\).

For silane, \(F\) is the Fock operator of a restricted Hartree-Fock calculation in the cc-pVDZ basis. The bond length that minimizes the energy at this level is 0.1486 nm, and the valence levels there are \(E_a=-19.914\) eV and \(E_t=-13.174\) eV. The silicon core orbitals are left out of the transformation.

## First estimate by scaling

Adding a constant to \(F\) shifts \(E_a\) and \(E_t\) equally but leaves \(\beta\) unchanged, because \(\chi_i\) and \(\chi_j\) are orthogonal. Moreover, \(\beta\) is linear in \(F\), hence linear in the two energies. Therefore

\[
\beta=c\,(E_a-E_t),
\]

where \(c\) is a pure number fixed by geometry.

Its size can be bracketed without constructing the orbitals. Symmetry makes all diagonal elements of \(F\) equal to some \(\alpha\), and all six couplings equal to \(\beta\) if the orbitals have matching phases. The four-orbital space has two distinct levels, separated by \(|E_a-E_t|\).

The trial functions \((\chi_1\pm\chi_2)/\sqrt2\) have mean energies \(\alpha\pm\beta\). Mean energies must lie between the lowest and highest levels, so the gap is at least \(2|\beta|\).

For the other side, let an eigenfunction with energy \(E\) have coefficients \(v_i\), and let \(v_m\) be the largest in magnitude. Its equation reads

\[
(E-\alpha)v_m=\beta\sum_{j\ne m}v_j .
\]

The sum has three terms, none larger in magnitude than \(|v_m|\). Hence \(|E-\alpha|\le3|\beta|\), and the gap is at most \(6|\beta|\). Together,

\[
\tfrac16\le |c|\le\tfrac12 .
\]

For silane the gap is 6.740 eV, so \(|\beta|\) lies between 1.12 and 3.37 eV. A reasonable single guess between two bounds is their geometric mean, \(|c|\approx1/\sqrt{12}=0.29\), which gives \(|\beta|\approx1.95\) eV. The sign should be negative: the fully symmetric orbital is the in-phase combination, it lies lower, and an in-phase pair has mean energy \(\alpha+\beta\).

## Exact solution

### The form of a bond orbital

Write the orbital for bond 1 as a general combination,

\[
\chi_1=c_a\,a+\mathbf v\cdot\mathbf t,\qquad \mathbf t=(t_x,t_y,t_z).
\]

A symmetry operation \(R\) leaves \(a\) unchanged and turns \(\mathbf v\cdot\mathbf t\) into \((R\mathbf v)\cdot\mathbf t\), since the \(t_k\) transform like coordinates. The threefold rotation about \(\mathbf s_1\) leaves ligand 1 in place, so it may change \(\chi_1\) by at most a sign. Three such rotations make the identity, so the cube of this sign is \(+1\), and the sign itself is \(+1\). Thus \(R\mathbf v=\mathbf v\), which holds only for vectors along the rotation axis: \(\mathbf v=d\,\mathbf s_1\).

The operations that carry ligand 1 to the other ligands then produce the other three orbitals:

\[
\chi_i=c_a\,a+d\,\mathbf s_i\cdot\mathbf t .
\]

This also fixes the phase convention: all four contain \(a\) with the same coefficient.

### The coefficients

Because \(a\) and the \(t_k\) are orthonormal,

\[
\langle\chi_i|\chi_j\rangle=c_a^2+d^2\,\mathbf s_i\cdot\mathbf s_j .
\]

The scalar product is \(3\) for \(i=j\). For different ligands it is \(-1\); for example, \(\mathbf s_1\cdot\mathbf s_2=1-1-1\). Orthonormality therefore requires

\[
c_a^2+3d^2=1,\qquad c_a^2-d^2=0 .
\]

The second equation gives \(c_a^2=d^2\), and the first then gives \(4d^2=1\). Both coefficients have magnitude \(\tfrac12\). The overall sign of an orbital has no physical meaning, so take \(c_a=+\tfrac12\). The sign of \(d\) relative to \(c_a\) remains open; with \(d=+\tfrac12\),

\[
\begin{aligned}
\chi_1&=\tfrac12(a+t_x+t_y+t_z),\\
\chi_2&=\tfrac12(a+t_x-t_y-t_z),\\
\chi_3&=\tfrac12(a-t_x+t_y-t_z),\\
\chi_4&=\tfrac12(a-t_x-t_y+t_z).
\end{aligned}
\]

Each orbital is one quarter \(a_1\) and three quarters \(t_2\) by weight.

### The coupling

Since \(Fa=E_a a\) and \(Ft_k=E_t t_k\), there are no cross terms between \(a\) and \(t_k\), and

\[
\langle\chi_i|F|\chi_j\rangle
=\tfrac14E_a+\tfrac14E_t\,\mathbf s_i\cdot\mathbf s_j .
\]

Inserting \(\mathbf s_i\cdot\mathbf s_j=-1\) for \(i\ne j\), and \(3\) for \(i=j\), gives

\[
\boxed{\beta=\frac{E_a-E_t}{4}},\qquad
\alpha=\frac{E_a+3E_t}{4}.
\]

The coupling is one quarter of the energy difference, including its sign. The sign of \(d\) has dropped out, because \(d\) enters as \(d^2\).

Reversing the phase of one orbital, say \(\chi_1\), reverses the sign of its three couplings. The product \(F_{12}F_{23}F_{31}\) does not change, because each orbital occurs in it twice. This product equals \(\beta^3\), so the sign of \(\beta\) carries information that no choice of phases can remove.

For silane,

\[
\beta=\frac{-19.914+13.174}{4}\ \text{eV}=\frac{-6.740}{4}\ \text{eV}=-1.685\ \text{eV},
\]

or \(-162.6\) kJ/mol, and

\[
\alpha=\frac{-19.914-3(13.174)}{4}\ \text{eV}=-14.859\ \text{eV}.
\]

### Which sign points along the bonds?

The energies cannot distinguish \(d=+\tfrac12\) from \(d=-\tfrac12\), but the position of the charge can. Define

\[
A=\langle a|x|t_x\rangle,\qquad B=\langle t_y|x|t_z\rangle .
\]

The twofold rotations about the coordinate axes decide which matrix elements of \(x\) survive. Rotation about \(z\) reverses \(x\) and leaves \(a\) alone, so \(\langle a|x|a\rangle=0\). It also makes every \(\langle t_k|x|t_k\rangle\) vanish, since the sign of \(t_k\) occurs twice. Rotation about \(x\) keeps \(x\) and \(t_x\) but reverses \(t_y\) and \(t_z\); this removes \(\langle a|x|t_y\rangle\), \(\langle a|x|t_z\rangle\), \(\langle t_x|x|t_y\rangle\) and \(\langle t_x|x|t_z\rangle\). Only \(A\) and \(B\) remain. With the upper sign for \(d=+\tfrac12\),

\[
\langle\chi_i|x|\chi_i\rangle
=\tfrac14\left(\pm2s_{ix}A+2s_{iy}s_{iz}B\right).
\]

For all four ligands \(s_{ix}s_{iy}s_{iz}=1\), so \(s_{iy}s_{iz}=s_{ix}\). The \(y\) and \(z\) components follow in the same way, and the centroid is

\[
\langle\chi_i|\mathbf r|\chi_i\rangle=\frac{B\pm A}{2}\,\mathbf s_i .
\]

Its signed distance from the central atom along the bond direction is \(\sqrt3(B\pm A)/2\).

Let the phase of the \(t_2\) set be chosen so that \(A>0\). In silane \(A=0.0742\) nm and \(B=0.0609\) nm. The plus sign puts the centroid at

\[
\frac{\sqrt3}{2}(0.0609+0.0742)\ \text{nm}=0.1170\ \text{nm},
\]

which is 79% of the way from silicon to hydrogen. (The larger cc-pVTZ basis gives 0.1174 nm at the same geometry.) The minus sign puts it at \(-0.0115\) nm (\(-0.0109\) nm in cc-pVTZ), slightly behind the silicon atom. Each set consists of four equivalent orbitals, and both sets have the same \(\alpha\) and \(\beta\), but the plus set is the one that describes the bonds.

An independent calculation confirms this choice. The four valence orbitals were mixed from random starting points until the sum of the squared centroid distances was largest. The sum of \(\langle r^2\rangle\) over the four orbitals is a trace and does not change under mixing, so this criterion minimizes their total spread. It uses neither the vectors \(\mathbf s_i\) as coefficients nor the formula for \(\beta\). The resulting orbitals have their centroids 0.117 nm from silicon, one towards each ligand, as found for the plus set and not for the minus set. They also contain \(a\) with coefficient 0.500, and their lowest and highest couplings are both \(-1.685\) eV, which checks the formulas but would hold for either sign.

### What the transformation leaves unchanged

The components of the ligand vectors satisfy \(\sum_i s_{ik}=0\) and \(\sum_i s_{ik}s_{il}=4\delta_{kl}\). Squaring and adding the bond orbitals therefore gives

\[
\sum_i\chi_i^2=\tfrac14\Big(4a^2+4\sum_kt_k^2\Big)=a^2+\sum_kt_k^2 .
\]

The density of the filled shell is unchanged. So is its determinant, apart from a possible overall sign, because the transformation is orthogonal. Delocalized levels and localized bonds are two descriptions of one Hartree-Fock state.

They differ when an electron is removed. A bond orbital is not an eigenfunction of \(F\) unless \(\beta=0\), that is, unless \(E_a=E_t\). With the remaining orbitals held fixed, a hole in one bond has mean energy \(-\alpha=14.859\) eV, but this is an average over two ionization energies, with weights \(\tfrac14\) and \(\tfrac34\), and not an ionization energy itself.

Nor is \(|\beta|\) a bond energy: the 162.6 kJ/mol is not the cost of breaking an Si-H bond. It is also not a direct interaction between two ligands, since each \(\chi_i\) has weight on silicon as well as hydrogen.

## Comparison of the estimate with the exact result

The scaling argument gave the correct form and sign, and the exact factor \(\tfrac14\) lies inside the bracket from \(\tfrac16\) to \(\tfrac12\). The single guess, 1.946 eV before rounding, is 15% above the exact 1.685 eV.

The reason why neither bound is reached can be read from the mean energy of an arbitrary normalized combination \(\sum_iv_i\chi_i\):

\[
E(v)=\alpha+2\beta\sum_{i<j}v_iv_j
=\alpha+\beta\Big[\Big(\sum_iv_i\Big)^2-1\Big].
\]

The second form follows from \((\sum_iv_i)^2=\sum_iv_i^2+2\sum_{i<j}v_iv_j\) and \(\sum_iv_i^2=1\). The square of the sum is largest, equal to 4, when all \(v_i=\tfrac12\). This is the \(a_1\) orbital, with energy \(\alpha+3\beta\). The smallest value is zero, reached by every combination whose coefficients add to zero. These form the three-dimensional \(t_2\) space, with energy \(\alpha-\beta\).

One level thus uses all three neighbours fully, as the bound \(6|\beta|\) assumed for both. The other moves by only \(|\beta|\), because four mutually coupled orbitals cannot all have opposite phases. The gap is \(3|\beta|+|\beta|=4|\beta|\).

The same argument for \(n\) orbitals with equal mutual couplings gives \((\sum_iv_i)^2\) a largest value of \(n\), and hence a gap of \(n|\beta|\). Two bonds give the factor \(\tfrac12\), which is the pair estimate above; four give \(\tfrac14\).

## When the tetrahedron is bent

The quarter rule needs equal couplings between all pairs. Consider a bend of species \(e\) that moves all four ligands towards the \(z\) axis, two from above and two from below. The bonds remain equivalent, but the pairs do not. Let \(\beta_1\) couple the pairs on the same side, (1,4) and (2,3), and let \(\beta_2\) couple the other four pairs.

The \(t_2\) level splits into \(b_2\), formed from \(t_z\), and a pair \(e\), formed from \(t_x\) and \(t_y\). The coefficients on \(\chi_1,\dots,\chi_4\) are proportional to \((1,1,1,1)\) for \(a\), \((1,-1,-1,1)\) for \(b_2\), and \((1,1,-1,-1)\) for one member of \(e\). The first row of the matrix, with diagonal element \(\alpha'\), gives

\[
\begin{aligned}
E_a&=\alpha'+\beta_1+2\beta_2,\\
E_{b_2}&=\alpha'+\beta_1-2\beta_2,\\
E_e&=\alpha'-\beta_1 .
\end{aligned}
\]

Subtracting the second line from the first leaves \(4\beta_2\). Adding the first two and subtracting twice the third leaves \(4\beta_1\). Thus

\[
\beta_1=\frac{E_a+E_{b_2}-2E_e}{4},\qquad
\beta_2=\frac{E_a-E_{b_2}}{4}.
\]

To choose a realistic displacement, treat one component of the bend as a harmonic oscillator at 900 K. If \(q\) is the length of the combined displacement of the four hydrogens, then

\[
\langle q^2\rangle=\frac{\hbar}{2m_{\rm H}\omega}\coth\frac{\hbar\omega}{2k_{\rm B}T}.
\]

The calculated quantum is \(\hbar\omega=0.1289\) eV, and the rms shift of each hydrogen is 0.0077 nm. This tilts each bond by about \(0.0077/0.1486=0.052\) rad, or 3 degrees.

At this displacement \(E_a=-19.907\), \(E_{b_2}=-13.506\) and \(E_e=-12.982\) eV. The formulas give \(\beta_1=-1.862\) eV and \(\beta_2=-1.600\) eV, and the independently localized orbitals give the same values. The difference of 0.26 eV is 16% of the undistorted \(|\beta|\). These values belong to the cc-pVDZ basis. In cc-pVTZ at the same geometry they become \(\beta_1=-1.835\) eV and \(\beta_2=-1.578\) eV, shifts of 0.02 to 0.03 eV, while their difference stays at 0.26 eV.

A weaker form of the rule survives. The mean over the six pairs is

\[
\frac{2\beta_1+4\beta_2}{6}
=\frac{3E_a-E_{b_2}-2E_e}{12}
=\frac14\left(E_a-\frac{E_{b_2}+2E_e}{3}\right),
\]

one quarter of the gap to the mean of the three upper levels. Here it is \(-1.69\) eV, almost the undistorted value.

## How far the silane number can be trusted

The algebra is exact for the stated \(F\), but the choice of \(F\) is an approximation. In Hartree-Fock theory with fixed orbitals, the ionization energies are \(-E_a\) and \(-E_t\). Relaxation of the remaining electrons and their correlation change both. An equation-of-motion coupled-cluster calculation with single and double excitations (EOM-IP-CCSD), in the same basis and geometry and with the core frozen, gives 18.334 eV for \(a_1\) and 12.644 eV for \(t_2\). An effective coupling defined from these energies is

\[
\beta_{\rm eff}=-\frac{18.334-12.644}{4}\ \text{eV}=-1.42\ \text{eV}.
\]

The Hartree-Fock magnitude is 18% larger than this. The \(a_1\) ionization energy falls by 1.58 eV and the \(t_2\) one by 0.53 eV, so the gap narrows. The coupled-cluster result is itself approximate: it omits higher excitations and uses a small basis. Going to the larger cc-pVTZ basis at fixed geometry raises the two ionization energies by 0.11 eV for \(a_1\) and 0.17 eV for \(t_2\), so even the first decimals above are not converged. The couplings change less, since each is only a quarter of a gap. The two ionization energies also shift in the same direction, so their shifts partly cancel, and \(\beta_{\rm eff}\) becomes \(-1.41\) eV. The Hartree-Fock levels shift in opposite directions, \(E_a\) up by 0.06 eV and \(E_t\) down by 0.04 eV, and the Hartree-Fock \(\beta\) becomes \(-1.661\) eV. In cc-pVQZ it moves by a further 0.007 eV, to \(-1.654\) eV, so the third decimal is still not converged.

In real silane, photoelectron bands near 13 and 18 eV, both rough values, correspond to a quarter-gap of roughly 1.3 eV, closer to \(\beta_{\rm eff}\) than to the Hartree-Fock value. The temperature of 900 K is a plausible round figure for a hot deposition surface; the gas above it may be cooler. A real molecule is also never held at the perfect tetrahedron. At the single bend computed above, individual couplings differ by 0.26 eV. Stretching one bond by its harmonic rms shift at 900 K, 0.0088 nm with the other atoms clamped, spreads the couplings from \(-1.705\) to \(-1.639\) eV for the orbitals of least total spread, a smaller effect. In cc-pVTZ, at the same geometry, the range is \(-1.681\) to \(-1.617\) eV. Symmetry no longer fixes the bond orbitals in this case, so the range depends on how they are localized: the Pipek-Mezey criterion, which concentrates the charge of each orbital on few atoms, gives \(-1.716\) to \(-1.626\) eV with meta-Löwdin atomic charges and \(-1.706\) to \(-1.638\) eV with Mulliken charges, both in cc-pVDZ. The bends of species \(t_2\) were not evaluated, so these figures do not give the full thermal spread.

For other ML\(_4\) molecules the rule holds under the same conditions: one chosen \(a_1\) orbital, one chosen \(t_2\) set, and an \(F\) with tetrahedral symmetry. If the chosen \(a_1\) function is not an eigenfunction, for example because core character has been mixed in, symmetry still forbids its coupling to \(t_2\). The derivation then holds with \(E_a\) replaced by the mean value \(\langle a|F|a\rangle\). If an open shell makes \(F\) less symmetric than the tetrahedron, the six couplings need not be equal, and one gap no longer determines them.

The numerical output below lists the results of the silane calculations, except the Pipek-Mezey couplings, the cc-pVQZ coupling and the cc-pVTZ values of the centroids, the orbital energies, the couplings of the bent and stretched molecules and the coupled-cluster energies.

## Computed results

```
SiH4, RHF/cc-pVDZ unless another level is named
Si-H bond length: 0.1486 nm
a1 orbital energy E_a: -19.914 eV
t2 orbital energy E_t: -13.174 eV
gap E_a - E_t: -6.740 eV
alpha from formula: -14.859 eV
beta from formula: -1.685 eV
beta from formula: -162.6 kJ/mol
localized orbitals, mean diagonal: -14.859 eV
localized orbitals, lowest coupling: -1.685 eV
localized orbitals, highest coupling: -1.685 eV
localized orbitals, mean a1 coefficient: 0.500 (no unit)
dipole element A: 0.0742 nm
dipole element B: 0.0609 nm
centroid along bond, plus sign: 0.1170 nm
centroid along bond, minus sign: -0.0115 nm
beta in cc-pVTZ, same geometry: -1.661 eV
EOM-IP-CCSD a1 ionization energy: 18.334 eV
EOM-IP-CCSD t2 ionization energy: 12.644 eV
effective beta from EOM-IP-CCSD: -1.423 eV
chosen temperature: 900 K
e bend, vibrational quantum: 0.1289 eV
e bend, rms shift of each H: 0.0077 nm
bent molecule, E_a: -19.907 eV
bent molecule, E_b2: -13.506 eV
bent molecule, E_e: -12.982 eV
bent molecule, beta1 (2 pairs), formula: -1.862 eV
bent molecule, beta1, localized: -1.862 eV
bent molecule, beta2 (4 pairs), formula: -1.600 eV
bent molecule, beta2, localized: -1.600 eV
one-bond stretch, vibrational quantum: 0.2823 eV
one-bond stretch, rms shift of H: 0.0088 nm
stretched molecule, lowest coupling: -1.705 eV
stretched molecule, highest coupling: -1.639 eV
```
